# Time-Reversal Symmetry and Kramers Degeneracy with Spin-Orbit Ultrasoft Pseudopotentials: verification in Python

```python
"""Time reversal T = -i sigma_y K for a spin-orbit ultrasoft model (Hartree units).
H and S are built from the definition (spinor projectors from Clebsch-Gordan
coefficients, D_IJ by quadrature) and compared with the derived results:
phase of T on Omega, f = projector in L.sigma, D = D0 f + f I f, spin-block
relations, [T,S]=[T,H]=0, Kramers pairs, m(r)=0, and counterexamples."""
import numpy as np
import sympy as sp
from math import factorial, pi, sqrt, gamma
from functools import lru_cache
from scipy.linalg import eigh, eigvalsh
from scipy.special import lpmv
from scipy.constants import physical_constants
from sympy.physics.wigner import clebsch_gordan

EV = physical_constants["Hartree energy in eV"][0]
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
mx = lambda A: float(np.abs(A).max())
cs = lambda v: f"{v.real:+.6f}{v.imag:+.6f}i"

# quadrature grids: sphere (Gauss-Legendre x uniform) and atom-centred 3D grid
ct, wt = np.polynomial.legendre.leggauss(16)
ph = 2 * pi * np.arange(32) / 32
CT, PH = [A.ravel() for A in np.meshgrid(ct, ph, indexing="ij")]
ST = np.sqrt(1 - CT**2)
sph = np.array([ST * np.cos(PH), ST * np.sin(PH), CT])
wsph = np.repeat(wt, 32) * 2 * pi / 32
xr, wr = np.polynomial.legendre.leggauss(60)
rad, wrad = 5 * (xr + 1), 5 * wr
pts = (rad[None, :, None] * sph[:, None, :]).reshape(3, -1)
w3 = ((wrad * rad**2)[:, None] * wsph[None, :]).ravel()

x, y, z = sp.symbols("x y z", real=True)
n4 = lambda a, b: sp.sqrt(sp.Rational(a, b) / sp.pi)
POLY = {0: [n4(1, 4)], 1: [n4(3, 4) * x, n4(3, 4) * y, n4(3, 4) * z],
        2: [n4(15, 4) * x * y, n4(15, 4) * y * z, n4(15, 4) * z * x,
            n4(15, 16) * (x**2 - y**2), n4(5, 16) * (2 * z**2 - x**2 - y**2)]}
ev = lambda e, v: sp.lambdify((x, y, z), e, "numpy")(*v) + 0 * v[0]
real_solid = lambda l, v: np.array([ev(p, v) for p in POLY[l]])

def solidY(l, m, v):
    """r^l Y_lm, Condon-Shortley."""
    if m < 0:
        return (-1)**(-m) * solidY(l, -m, v).conj()
    r = np.sqrt((v**2).sum(0))
    c = np.clip(v[2] / np.where(r > 0, r, 1.0), -1, 1)
    nrm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    return r**l * nrm * lpmv(m, l, c) * np.exp(1j * m * np.arctan2(v[1], v[0]))

@lru_cache(None)
def cg(l, m, s2, j2):
    R = sp.Rational
    if abs(m) > l:
        return 0.0
    return float(clebsch_gordan(l, R(1, 2), R(j2, 2), m, R(s2, 2), R(2 * m + s2, 2)))

def omega(l, j2, mj2, v):
    """r^l times spin-angle function, shape (2, npoints); j2=2j, mj2=2mj."""
    out = np.zeros((2, v.shape[1]), complex)
    for s, s2 in enumerate((1, -1)):
        m = (mj2 - s2) // 2
        if abs(m) <= l:
            out[s] = cg(l, m, s2, j2) * solidY(l, m, v)
    return out

eta = lambda l, j2, mj2: (-1)**((l + (mj2 - j2) // 2) % 2)
# --- angular tests, l = 0,1,2
fproj, Cang, e_ph, e_f = {}, {}, 0, 0
for l in (0, 1, 2):
    R = real_solid(l, sph)
    D_ = sp.diff
    ops = [lambda p: y * D_(p, z) - z * D_(p, y), lambda p: z * D_(p, x) - x * D_(p, z),
           lambda p: x * D_(p, y) - y * D_(p, x)]
    L = [-1j * (R * wsph) @ np.array([ev(o(p), sph) for p in POLY[l]]).T for o in ops]
    LS = sum(np.kron(sig[k], L[k]) for k in range(3))
    one = np.eye(4 * l + 2)
    for j2 in [j for j in (2 * l - 1, 2 * l + 1) if j > 0]:
        fproj[l, j2] = (((l + 1) * one + LS) if j2 > 2 * l else (l * one - LS)) / (2 * l + 1)
        cols = []
        for mj2 in range(-j2, j2 + 1, 2):
            O = omega(l, j2, mj2, sph)
            TO = np.array([-O[1].conj(), O[0].conj()])
            e_ph = max(e_ph, mx(TO - eta(l, j2, mj2) * omega(l, j2, -mj2, sph)))
            cols.append(np.concatenate([(R * wsph) @ O[0], (R * wsph) @ O[1]]))
        Cang[l, j2] = np.array(cols).T
        e_f = max(e_f, mx(Cang[l, j2] @ Cang[l, j2].conj().T - fproj[l, j2]))
assert e_ph < 1e-12 and e_f < 1e-12
f32 = fproj[1, 3]
print(f"err T Omega phase {e_ph:.1e}; err f(CG) - f(L.sigma) {e_f:.1e}")
print(f"f(p3/2): uu_xx {cs(f32[0,0])} uu_xy {cs(f32[0,1])} dd_xy {cs(f32[3,4])}")
print(f"f(p3/2): ud_zx {cs(f32[2,3])} du_zx {cs(f32[5,0])} ud_zy {cs(f32[2,4])}")

# --- model inputs: channel = (name, l, 2j, r_beta, r_Q, q_cc)
a0, ecut = 7.0, 5.0
g, vol = 2 * pi / a0, a0**3
ch = [("s1/2", 0, 1, 1.2, 0.9, 0.20), ("p1/2", 1, 1, 1.15, 0.9, 0.30),
      ("p3/2", 1, 3, 1.2, 0.95, 0.30), ("p3/2'", 1, 3, 0.8, 0.7, 0.05)]
D0 = np.diag([-0.90, -0.95, -0.90, 0.06]).astype(complex)
D0[2, 3] = D0[3, 2] = -0.02
Vcos = [((1, 0, 0), -0.30, 0), ((0, 1, 0), -0.28, 0), ((0, 0, 1), -0.32, 0), ((1, 1, 0), -0.03, 0)]
Vsin = [((1, 0, 0), 0, 0.05), ((0, 1, 1), 0, 0.04), ((1, -1, 1), 0, 0.03)]
print(f"inputs: a = {a0} bohr, g = {g:.6f} 1/bohr, Ecut = {ecut} Ha")
for i, c in enumerate(ch):
    print(f"  {c[0]}: r_beta {c[3]} bohr, r_Q {c[4]} bohr, q {c[5]}, D0 {D0[i,i].real} Ha")
print(f"  D0(p3/2,p3/2') = {D0[2,3].real} Ha")
print("  V cos terms (n: Ha):", [(t[0], t[1]) for t in Vcos])
print("  V sin terms (n: Ha):", [(t[0], t[2]) for t in Vsin])
gnorm = lambda l, r: sqrt(2 / (gamma(l + 1.5) * r**(2 * l + 3)))
Iidx = [(c, m) for c in range(4) for m in range(-ch[c][2], ch[c][2] + 1, 2)]
aidx = [(c, m) for c in range(4) for m in range(2 * ch[c][1] + 1)]
NI, Na = len(Iidx), len(aidx)
ugauss = lambda c, v: (sqrt(ch[c][5]) * gnorm(ch[c][1], ch[c][4])
                       * np.exp(-(v**2).sum(0) / (2 * ch[c][4]**2)))
# Q_cc'(r) = u_c(r) u_c'(r); W = u Omega (spinor), wa = u R_lm (real)
Wat = lambda v: np.array([ugauss(c, v) * omega(ch[c][1], ch[c][2], m, v) for c, m in Iidx])
W = Wat(pts)
wa = np.concatenate([ugauss(c, pts) * real_solid(ch[c][1], pts) for c in range(4)])

def field(terms, v):
    out = np.zeros(v.shape[1])
    for n, A, B in terms:
        arg = g * (np.array(n, float) @ v)
        out += A * np.cos(arg) + B * np.sin(arg)
    return out

def aug(F, M):
    """integral of u u Omega_I^+ F(r) M Omega_J, M a 2x2 spin matrix."""
    return sum(M[s, t] * (W[:, s].conj() * (F * w3)) @ W[:, t].T
               for s in range(2) for t in range(2) if M[s, t] != 0)

I2, ones = np.eye(2), np.ones(pts.shape[1])
qIJ = aug(ones, I2)
def D_def(V, B, nh, d0):
    D = np.array([[d0[c, e] * (m == n and ch[c][1:3] == ch[e][1:3]) for e, n in Iidx]
                  for c, m in Iidx]) + aug(field(V, pts), I2)
    return D + (aug(field(B, pts), sum(nh[k] * sig[k] for k in range(3))) if B else 0)

def proj_ft(q):
    cols = []
    for c, m in Iidx:
        l, al = ch[c][1], 1 / (2 * ch[c][3]**2)
        pre = gnorm(l, ch[c][3]) * (-1j / (2 * al))**l * (pi / al)**1.5
        cols.append((pre * np.exp(-(q**2).sum(0) / (4 * al)) * omega(l, ch[c][2], m, q)).ravel())
    return np.array(cols).T / sqrt(vol)

qt = np.array([[0.7], [-0.4], [1.1]])   # analytic transform against quadrature
for i, (c, m) in enumerate(Iidx):
    b = gnorm(ch[c][1], ch[c][3]) * np.exp(-(pts**2).sum(0) / (2 * ch[c][3]**2))
    num = (omega(ch[c][1], ch[c][2], m, pts) * b) @ (np.exp(-1j * (qt[:, 0] @ pts)) * w3)
    assert mx(num / sqrt(vol) - proj_ft(qt)[:, i]) < 1e-8

def build(k, V, B=(), nh=(0, 0, 1), d0=D0):
    r = np.arange(-5, 6)
    G = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1)
    q = g * (G + np.array(k, float)[:, None])
    keep = (q**2).sum(0) / 2 <= ecut
    G, q = G[:, keep], q[:, keep]
    dG = G[:, :, None] - G[:, None, :]
    def mat(terms):
        M = np.zeros(dG.shape[1:], complex)
        for n, A, Bs in terms:
            n = np.array(n)[:, None, None]
            M += (dG == n).all(0) * (A / 2 + Bs / 2j) + (dG == -n).all(0) * (A / 2 - Bs / 2j)
        return M
    P = proj_ft(q)
    H = np.kron(I2, np.diag((q**2).sum(0) / 2) + mat(V)) + P @ D_def(V, B, nh, d0) @ P.conj().T
    H = H + np.kron(sum(nh[i] * sig[i] for i in range(3)), mat(B))
    return G, q, P, H, np.eye(len(H)) + P @ qIJ @ P.conj().T

def Umap(Gk, Gm):
    """T = U K from the basis at k to the basis at -k."""
    pos = {tuple(v): i for i, v in enumerate(Gm.T.tolist())}
    Pm = np.zeros((Gm.shape[1], Gk.shape[1]))
    for i, v in enumerate((-Gk).T.tolist()):
        Pm[pos[tuple(v)], i] = 1
    return np.kron(np.array([[0, -1], [1, 0]]), Pm)

# --- D in spin blocks: definition against D0 f + f I f
V = Vcos + Vsin
C, Cc, F = np.zeros((2 * Na, NI), complex), np.zeros((2 * Na, NI)), np.zeros((2 * Na, 2 * Na), complex)
bare = F.copy()
rows = {c: [s * Na + i for s in range(2) for i, t in enumerate(aidx) if t[0] == c] for c in range(4)}
for c in range(4):
    l, j2 = ch[c][1:3]
    ci = [i for i, t in enumerate(Iidx) if t[0] == c]
    C[np.ix_(rows[c], ci)] = Cang[l, j2]
    Cc[np.ix_(rows[c], ci)] = [[cg(l, m, s2, j2) * (2 * m + s2 == Iidx[i][1]) for i in ci]
                               for s2 in (1, -1) for m in range(-l, l + 1)]
    F[np.ix_(rows[c], rows[c])] = fproj[l, j2]
    for e in range(4):
        if ch[e][1:3] == (l, j2):
            bare[np.ix_(rows[c], rows[e])] = D0[c, e] * fproj[l, j2]
DIJ = D_def(V, (), None, D0)
D = C @ DIJ @ C.conj().T
e_D = mx(D - bare - F @ np.kron(I2, (wa * (field(V, pts) * w3)) @ wa.T) @ F)
blk = lambda M: (M[:Na, :Na], M[:Na, Na:], M[Na:, :Na], M[Na:, Na:])
uu, ud, du, dd = blk(D)
e_b = max(mx(dd - uu.conj()), mx(du + ud.conj()), mx(ud + ud.T), mx(dd - uu.T))
qu, qud, qdu, qd = blk(C @ qIJ @ C.conj().T)
e_q = max(mx(qd - qu.conj()), mx(qdu + qud.conj()))
bar = [Iidx.index((c, -m)) for c, m in Iidx]
et = np.array([eta(ch[c][1], ch[c][2], m) for c, m in Iidx])
e_j = mx(DIJ[np.ix_(bar, bar)] - np.outer(et, et) * DIJ.conj())
cu, cud, cdu, cd = blk(Cc @ DIJ @ Cc.T)            # complex-harmonic basis
fl = [aidx.index((c, 2 * ch[c][1] - m)) for c, m in aidx]
sg = np.array([(-1)**((m - ch[c][1]) % 2) for c, m in aidx])
sg = np.outer(sg, sg)
e_c = max(mx(cd - sg * cu[np.ix_(fl, fl)].conj()), mx(cdu + sg * cud[np.ix_(fl, fl)].conj()))
assert max(e_D, e_b, e_q, e_j, e_c) < 1e-11 and mx(ud) > 0.1 and mx(cd - cu.conj()) > 0.1
assert mx(np.diag(qIJ) - np.array([ch[c][5] for c, m in Iidx])) < 1e-9 and mx(qIJ[2:4, 4:]) < 1e-12
print(f"q(p3/2,p3/2') = {qIJ[4,8].real:.6f}; max q(p1/2,p3/2) = {mx(qIJ[2:4,4:]):.1e}")
for nm, i, j in [("p3/2 x,p3/2 y", 4, 5), ("p3/2 z,p3/2 x", 6, 4),
                 ("p1/2 x,p3/2 z", 1, 6), ("s,p1/2 x", 0, 1)]:
    print(f"D[{nm}] Ha: uu {cs(uu[i,j])} dd {cs(dd[i,j])}")
    print(f"   ud {cs(ud[i,j])} du {cs(du[i,j])}")
print(f"err D-(D0 f+fIf) {e_D:.1e}; D blocks {e_b:.1e}; q blocks {e_q:.1e} (Ha or 1)")
print(f"err j-basis {e_j:.1e}; complex-Y {e_c:.1e}; naive rule in complex Y {mx(cd-cu.conj()):.4f} Ha")

# --- Gamma: commutation and Kramers pairs
fmt = lambda e: " ".join(f"{v:.6f}" for v in e)
G0, q0, P0, H0, S0 = build((0, 0, 0), V)
U0 = Umap(G0, G0)
cH, cS = mx(H0 @ U0 - U0 @ H0.conj()), mx(S0 @ U0 - U0 @ S0.conj())
e0, v0 = eigh(H0, S0)
sv = eigvalsh(S0)
psi = v0[:, 2]; Tpsi = U0 @ psi.conj()
res, ov = mx(H0 @ Tpsi - e0[2] * S0 @ Tpsi), abs(psi.conj() @ S0 @ Tpsi)
assert max(cH, cS) < 1e-11 and sv[0] > 1 - 1e-10 and mx(U0 @ U0 + np.eye(len(U0))) == 0
assert res < 1e-10 and ov < 1e-11 and abs(Tpsi.conj() @ S0 @ Tpsi - 1) < 1e-10
assert mx(e0[1::2] - e0[::2]) < 1e-10 and np.diff(e0[:10:2]).min() > 1e-4
print(f"Gamma: {G0.shape[1]} plane waves; S eigenvalues {sv[0]:.6f} to {sv[-1]:.6f}")
print(f"Gamma: |[T,H]| {cH:.1e} Ha, |[T,S]| {cS:.1e}, residual {res:.1e}, <psi|S|Tpsi> {ov:.1e}")
print("Gamma levels 1,3,5,7,9 (Ha):", fmt(e0[:10:2]))
print("Gamma levels 2,4,6,8,10 (Ha):", fmt(e0[1:10:2]))
so = (e0[4] + e0[6]) / 2 - e0[2]
print(f"mean(pairs 3,4) - pair 2 = {so:.5f} Ha = {so*EV:.3f} eV; max pair gap {mx(e0[1::2]-e0[::2]):.1e} Ha")
b = build((0.5, 0, 0), V); eX = eigvalsh(b[3], b[4])
assert mx(eX[1::2] - eX[::2]) < 1e-10
print("X=(1/2,0,0) pairs (Ha):", fmt(eX[:8:2]), f"max pair gap {mx(eX[1::2]-eX[::2]):.1e}")

# --- general k
k = np.array([0.13, 0.21, 0.34])
bp, bm = build(k, V), build(-k, V)
U = Umap(bp[0], bm[0])
ck = max(mx(bm[3] @ U - U @ bp[3].conj()), mx(bm[4] @ U - U @ bp[4].conj()))
(ep, vp), (em, vm) = eigh(bp[3], bp[4]), eigh(bm[3], bm[4])
assert ck < 1e-11 and mx(ep - em) < 1e-10 and mx(ep[1:16:2] - ep[:16:2]) > 1e-6
print(f"k = {k.tolist()} (2pi/a), {bp[0].shape[1]} plane waves, |H(-k)U-UH(k)*| etc {ck:.1e}")
print("k levels 1,3,5,7 (Ha):", fmt(ep[:8:2]), f"max|e(k)-e(-k)| {mx(ep-em):.1e}")
print("k gaps e2-e1,e4-e3,e6-e5,e8-e7 (Ha):", " ".join(f"{v:.3e}" for v in ep[1:8:2] - ep[:8:2]))
b = build(k, Vcos); ei = eigvalsh(b[3], b[4])
assert mx(ei[1::2] - ei[::2]) < 1e-10
print("k, inversion kept, pairs (Ha):", fmt(ei[:8:2]), f"max gap {mx(ei[1::2]-ei[::2]):.1e}")

# --- pointwise magnetization, smooth and augmentation parts
rp = np.array([[0.5, -0.9, 1.3], [0.3, 0.4, -0.2], [-0.6, 0.7, 0.8]])
Wp = Wat(rp)
def mag(bb, vec):
    N = bb[1].shape[1]
    ex = np.exp(1j * rp.T @ bb[1]) / sqrt(vol)
    sm = np.array([ex @ vec[:N], ex @ vec[N:]])
    au = np.einsum("isp,in->spn", Wp, bb[2].conj().T @ vec)
    return [np.einsum("spn,kst,tpn->kp", A.conj(), np.array(sig), A).real for A in (sm, au)]
mp_, mm_, m1 = mag(bp, vp[:, :8]), mag(bm, vm[:, :8]), mag(bp, vp[:, 2:3])
msum = max(mx(mp_[0] + mm_[0]), mx(mp_[1] + mm_[1]))
assert ep[8] - ep[7] > 1e-3 and msum < 1e-10 and min(mx(m1[0]), mx(m1[1])) > 1e-4
print(f"r = {rp[:,0].tolist()} bohr, state 3 at k: |m| smooth {np.linalg.norm(m1[0][:,0]):.5f},"
      f" aug {np.linalg.norm(m1[1][:,0]):.5f} bohr^-3")
print(f"8 states at k and -k: max |m| part over 3 points {msum:.1e} bohr^-3")

# --- fields and a complex D0 break the symmetry
Mz = np.kron(sig[2], np.eye(G0.shape[1])) + P0 @ aug(ones, sig[2]) @ P0.conj().T
mu = np.array([eigvalsh(v0[:, i:i + 2].conj().T @ Mz @ v0[:, i:i + 2]) for i in (0, 2, 4, 6)])
Bz = 1e-5
eB = eigvalsh(build((0, 0, 0), V, [((0, 0, 0), Bz, 0)])[3], S0)
assert mx(mu.sum(1)) < 1e-10 and mx(eB[1:8:2] - eB[:8:2] - 2 * Bz * mu[:, 1]) < 2e-4 * Bz
print("pair moments mu:", fmt(mu[:, 1]), f"(max |mu+ + mu-| {mx(mu.sum(1)):.1e})")
print(f"B = {Bz} Ha z: gap/(2B):", fmt((eB[1:8:2] - eB[:8:2]) / (2 * Bz)))
B0, nh = 0.02, (1 / 3, 2 / 3, 2 / 3)
Hp = build((0, 0, 0), V, [((1, 0, 0), B0, 0)], nh)[3]
Hm = build((0, 0, 0), V, [((1, 0, 0), -B0, 0)], nh)[3]
eA = eigvalsh(Hp, S0)
cB, cBm = mx(Hp @ U0 - U0 @ Hp.conj()), mx(Hm @ U0 - U0 @ Hp.conj())
assert cBm < 1e-11 and cB > 1e-3 and eA[1] - eA[0] > 1e-3
print(f"B = {B0} cos(gx) (1,2,2)/3 Ha: |[T,H]| {cB:.5f} Ha, |TH[B]-H[-B]T| {cBm:.1e} Ha")
print("   pair gaps (Ha):", fmt(eA[1:8:2] - eA[:8:2]))
Dc = D0.copy(); Dc[2, 3] += 0.02j; Dc[3, 2] -= 0.02j
Hc = build((0, 0, 0), V, d0=Dc)[3]
cC = mx(Hc @ U0 - U0 @ Hc.conj())
assert mx(Hc - Hc.conj().T) < 1e-11 and cC > 1e-5
print(f"Im D0(p3/2,p3/2') = 0.02 Ha (hermitian, not real): |[T,H]| {cC:.5f} Ha")
print("ALL CHECKS PASSED")
```

Running it gives:

```
err T Omega phase 0.0e+00; err f(CG) - f(L.sigma) 2.2e-15
f(p3/2): uu_xx +0.666667-0.000000i uu_xy +0.000000-0.333333i dd_xy +0.000000+0.333333i
f(p3/2): ud_zx -0.333333+0.000000i du_zx +0.333333+0.000000i ud_zy +0.000000+0.333333i
inputs: a = 7.0 bohr, g = 0.897598 1/bohr, Ecut = 5.0 Ha
  s1/2: r_beta 1.2 bohr, r_Q 0.9 bohr, q 0.2, D0 -0.9 Ha
  p1/2: r_beta 1.15 bohr, r_Q 0.9 bohr, q 0.3, D0 -0.95 Ha
  p3/2: r_beta 1.2 bohr, r_Q 0.95 bohr, q 0.3, D0 -0.9 Ha
  p3/2': r_beta 0.8 bohr, r_Q 0.7 bohr, q 0.05, D0 0.06 Ha
  D0(p3/2,p3/2') = -0.02 Ha
  V cos terms (n: Ha): [((1, 0, 0), -0.3), ((0, 1, 0), -0.28), ((0, 0, 1), -0.32), ((1, 1, 0), -0.03)]
  V sin terms (n: Ha): [((1, 0, 0), 0.05), ((0, 1, 1), 0.04), ((1, -1, 1), 0.03)]
q(p3/2,p3/2') = 0.109191; max q(p1/2,p3/2) = 2.2e-16
D[p3/2 x,p3/2 y] Ha: uu +0.000758+0.367627i dd +0.000758-0.367627i
   ud -0.000000-0.000000i du +0.000000-0.000000i
D[p3/2 z,p3/2 x] Ha: uu +0.000000-0.000000i dd +0.000000+0.000000i
   ud +0.367173+0.000758i du -0.367173+0.000758i
D[p1/2 x,p3/2 z] Ha: uu -0.000000-0.000000i dd -0.000000+0.000000i
   ud -0.000091-0.000000i du +0.000091-0.000000i
D[s,p1/2 x] Ha: uu +0.002839-0.000489i dd +0.002839+0.000489i
   ud +0.002204+0.000000i du -0.002204+0.000000i
err D-(D0 f+fIf) 2.5e-15; D blocks 1.1e-16; q blocks 2.8e-17 (Ha or 1)
err j-basis 0.0e+00; complex-Y 0.0e+00; naive rule in complex Y 0.7730 Ha
Gamma: 179 plane waves; S eigenvalues 1.000000 to 1.523755
Gamma: |[T,H]| 1.1e-16 Ha, |[T,S]| 2.2e-16, residual 2.3e-15, <psi|S|Tpsi> 1.6e-17
Gamma levels 1,3,5,7,9 (Ha): -1.071370 -0.672307 -0.654314 -0.643504 0.215172
Gamma levels 2,4,6,8,10 (Ha): -1.071370 -0.672307 -0.654314 -0.643504 0.215172
mean(pairs 3,4) - pair 2 = 0.02340 Ha = 0.637 eV; max pair gap 1.1e-14 Ha
X=(1/2,0,0) pairs (Ha): -1.065534 -0.711584 -0.658946 -0.646961 max pair gap 2.5e-14
k = [0.13, 0.21, 0.34] (2pi/a), 185 plane waves, |H(-k)U-UH(k)*| etc 1.1e-16
k levels 1,3,5,7 (Ha): -1.063780 -0.698915 -0.684846 -0.652179 max|e(k)-e(-k)| 1.1e-14
k gaps e2-e1,e4-e3,e6-e5,e8-e7 (Ha): 1.761e-05 1.152e-03 1.271e-03 6.268e-04
k, inversion kept, pairs (Ha): -1.058429 -0.698658 -0.683845 -0.654058 max gap 2.2e-14
r = [0.5, 0.3, -0.6] bohr, state 3 at k: |m| smooth 0.01102, aug 0.02090 bohr^-3
8 states at k and -k: max |m| part over 3 points 1.2e-16 bohr^-3
pair moments mu: 0.999937 0.780247 0.542955 0.749473 (max |mu+ + mu-| 7.7e-14)
B = 1e-05 Ha z: gap/(2B): 0.999937 0.780247 0.542954 0.749473
B = 0.02 cos(gx) (1,2,2)/3 Ha: |[T,H]| 0.01601 Ha, |TH[B]-H[-B]T| 2.2e-16 Ha
   pair gaps (Ha): 0.028073 0.012912 0.008277 0.004598
Im D0(p3/2,p3/2') = 0.02 Ha (hermitian, not real): |[T,H]| 0.00125 Ha
ALL CHECKS PASSED
```
